# Barrier for a circular reversed droplet in a perpendicular magnetic film

Suppose one looks for the size at which a reversed droplet in a magnetic film starts to grow by setting its wall energy equal to its Zeeman gain. The radius found in this way is twice the correct one, and the energy there is zero, so no barrier appears and no retention time can be computed. If one instead lets the whole film rotate together, the barrier is proportional to the film area and a large film seems safe without limit. What decides the matter is the droplet at which the two energies change at equal rates. Its energy is finite and independent of the film area.

## Setting and assumptions

A film of thickness $t$ is magnetized along $+\hat z$, normal to its plane, with magnetization $M$. A uniform field $H>0$ points along $-\hat z$. SI units are used, with $B=\mu_0H$. The angle between the magnetization and $+\hat z$ is $\theta$.

1. The magnetization is uniform through the thickness. Its energy density is exchange, $A|\nabla\mathbf m|^2$ for the unit vector $\mathbf m$, plus anisotropy, $K\sin^2\theta$, plus the Zeeman term. The effective constant $K$ includes the local part of the demagnetizing energy.
2. The wall is thin compared with the droplet radius $R$, and its energy per area $\sigma$ does not depend on $R$.
3. The droplet lies inside a film much larger than itself, without defects or chiral interface exchange.
4. The non-local dipolar energy is left out. It is restored as a correction below.

**Theorem.** Under these assumptions the energy of the droplet, relative to the unreversed film, is
$$E(R)=2\pi Rt\sigma-2\mu_0MH\,\pi R^2t .$$
It has its maximum at
$$R_c=\frac{\sigma}{2\mu_0MH},\qquad E_b=E(R_c)=\frac{\pi\sigma^2t}{2\mu_0MH}.$$
No sequence of interior reversed regions, of whatever shape, that grows continuously from zero area to an area beyond $\pi R_c^2$ has a lower barrier.

## Two lemmas

**Lemma 1 (Zeeman energy).** Reversal changes the energy per volume by $-2MB$.

*Proof.* The density is $-\mathbf M\cdot\mathbf B$ with $\mathbf B=-B\hat z$. Before reversal $\mathbf M=M\hat z$ and the density is $+MB$. After reversal it is $-MB$. The difference is $-2MB$. ∎

**Lemma 2 (wall energy).** A straight wall has the least energy $\sigma=4\sqrt{AK}$ per area, and its width parameter is $\Delta=\sqrt{A/K}$.

*Proof.* Let $\theta(x)$ run from $\pi$ at $x=-\infty$ to $0$ at $x=+\infty$, at constant azimuth. Completing the square gives
$$A\theta'^2+K\sin^2\theta=A\left(\theta'+\frac{\sin\theta}{\Delta}\right)^2-2\sqrt{AK}\,\sin\theta\,\theta',$$
because $A/\Delta=\sqrt{AK}$ and $A/\Delta^2=K$. The last term is the derivative of $2\sqrt{AK}\cos\theta$, so it integrates to $2\sqrt{AK}\,[1-(-1)]=4\sqrt{AK}$ for every such profile. The square is never negative, and it vanishes when $\theta'=-\sin\theta/\Delta$. This is solved by $\tan(\theta/2)=e^{-x/\Delta}$: differentiation gives $\theta'/[2\cos^2(\theta/2)]=-\tan(\theta/2)/\Delta$, hence $\theta'=-\sin\theta/\Delta$. ∎

## Proof of the theorem

The wall is a cylinder of area $2\pi Rt$ and the reversed volume is $\pi R^2t$. With Lemma 1 this gives $E(R)$. Its derivatives are
$$\frac{dE}{dR}=2\pi t(\sigma-2MBR),\qquad \frac{d^2E}{dR^2}=-4\pi MBt<0 .$$
The first vanishes at $R_c=\sigma/(2MB)$, and the second shows that this is a maximum. At $R_c$ the two energies are
$$2\pi R_ct\sigma=\frac{\pi\sigma^2t}{MB},\qquad 2MB\pi R_c^2t=\frac{\pi\sigma^2t}{2MB}.$$
The Zeeman gain is half the wall cost, and their difference is $E_b$. Since $E$ is quadratic in $R$, it can also be written
$$E(R)=E_b-2\pi MBt\,(R-R_c)^2 .$$
The energy therefore returns to zero at $2R_c$, the radius found by equating the energies.

Now take any reversed region in the interior, with total area $S$ and total wall length $P$. The isoperimetric inequality $P\ge2\sqrt{\pi S}$ says that a circle encloses a given area with the shortest boundary. A region growing continuously to an area beyond $\pi R_c^2$ must pass $S=\pi R_c^2$. There $P\ge2\pi R_c$, while the Zeeman gain depends on $S$ alone, so the energy is at least $E_b$. Circular growth attains this value. ∎

**Remark (what balances).** The wall is pushed outward by the pressure $2MB$ and inward by $\sigma/R$. These are equal at $R_c$. A smaller droplet shrinks because its curvature wins, and a larger one grows because the field wins.

## Other shapes and the film edge

**Proposition 1.** If a region grows at fixed shape, its barrier is
$$E_{\rm shape}=\frac{\sigma^2t}{8MB}\,\frac{P^2}{S}.$$

*Proof.* Let a scale factor $s$ give $P=ps$ and $S=as^2$. Then $E=\sigma tps-2MBtas^2$, and $dE/ds=0$ gives $s=\sigma p/(4MBa)$. Substitution yields
$$E=\frac{\sigma^2tp^2}{4MBa}-\frac{\sigma^2tp^2}{8MBa}=\frac{\sigma^2tp^2}{8MBa},$$
and $p^2/a=P^2/S$ at every size. ∎

For a circle $P^2/S=4\pi$, which returns $E_b$. For a half-disc resting on a straight free edge, the wall is the arc alone, so $P=\pi R$, $S=\pi R^2/2$ and $P^2/S=2\pi$. The barrier is $E_b/2$ at the same critical radius. No other region on a straight edge does better: reflecting it in the edge doubles both wall and area, so $(2P)^2\ge4\pi(2S)$, or $P^2\ge2\pi S$. This assumes that $\sigma$ and $M$ keep their interior values up to the edge.

**Remark (small cells and vanishing field).** As $B\to0$ both $R_c$ and $E_b$ diverge, but a real cell is finite. Take a circular cell of diameter $d$ and sweep a straight wall across it. The wall is never longer than $d$, and the field lowers the energy throughout, so the barrier is at most $\sigma td$. Since $E_b=\pi R_ct\sigma$, the edge value is $\pi R_ct\sigma/2$. It exceeds this bound when $d<\pi R_c/2$, and the droplet result then certainly overestimates the barrier. This condition is sufficient, not necessary: the convex edge of a circular cell allows a shorter wall for the same reversed area than a straight edge does, so the barrier lies below the straight-edge value in larger cells too.

## How thin the wall must be

Define the anisotropy field $B_K=2K/M$ and $h=B/B_K$. Lemma 2 gives
$$\frac{R_c}{\Delta}=\frac{4\sqrt{AK}}{2MB}\sqrt{\frac KA}=\frac{2K}{MB}=\frac1h,$$
$$E_b=\frac{16\pi AKt}{2MB}=4\pi At\,\frac{2K}{MB}=\frac{4\pi At}{h}.$$
Assumption 2 thus means $h\ll1$. At fixed $h$ the barrier depends on $A$ and $t$ but not on $K$; at fixed $B$ and $M$ it is proportional to $K$.

**Proposition 2.** For a radially symmetric profile of constant azimuth, without the non-local dipolar energy, the barrier at small $h$ is
$$E_{\rm saddle}=\frac{4\pi At}{h}\left[1-\frac{\pi^2h^2}{12}+O(h^4)\right].$$

*Derivation.* Measure $r$ in units of $\Delta$. Since $K\Delta^2=A$ and $MB\Delta^2=2hA$, the energy relative to the unreversed film is
$$E=2\pi At\int_0^\infty r\left[\theta'^2+\sin^2\theta-2h(1-\cos\theta)\right]dr .$$
Stationarity requires
$$\theta''+\frac{\theta'}r=\sin\theta\cos\theta-h\sin\theta .$$
Insert the straight-wall profile centred at $R$, for which $\cos\theta=\tanh x$ and $\sin\theta=-\theta'=\operatorname{sech}x$ with $x=r-R$. Terms of order $e^{-2R}$, up to powers of $R$, come from the lower limit and are dropped. Exchange and anisotropy together give
$$\int(R+x)\,2\operatorname{sech}^2x\,dx=4R .$$
The Zeeman integral is done by parts:
$$\int r(1-\tanh x)\,dr=\frac12\int(R+x)^2\operatorname{sech}^2x\,dx=R^2+\frac{\pi^2}{12}.$$
This uses $\int\operatorname{sech}^2x\,dx=2$ and
$$\int_{-\infty}^{\infty}x^2\operatorname{sech}^2x\,dx=4\int_0^\infty x(1-\tanh x)\,dx=2\int_0^\infty\frac{u\,du}{e^u+1}=\frac{\pi^2}{6},$$
with $u=2x$ in the last integral. Therefore
$$\frac{E}{2\pi At}=4R-2hR^2-\frac{\pi^2h}{6}.$$
The maximum is at $R=1/h$, with value $2/h-\pi^2h/6$, which is the stated expression.

It remains to estimate the effect of relaxing the profile. Inserted in the stationarity equation at $R=1/h$, the profile leaves the residual $\sin\theta\,(h-1/r)=\sin\theta\,x/(Rr)$, of order $h^2$. A uniform shift of the wall is a soft motion and could respond strongly, but the drive on it is proportional to $\int r\sin^2\theta\,x/(Rr)\,dx=R^{-1}\int x\operatorname{sech}^2x\,dx=0$. The profile therefore changes by order $h^2$. Because the energy is stationary, it changes by the square of this, $h^4$, times the circumference, of order $1/h$. Relative to the barrier the change is of order $h^4$. ∎

Numerical solution of the stationarity equation supports this. The ratio of the saddle energy to $4\pi At/h$ is 0.96572 at $h=0.20$ and 0.99170 at $h=0.10$, while the series gives 0.96710 and 0.99178. The difference falls by a factor of about 19 when $h$ is halved, close to the 16 of a pure fourth-order term.

**Remark (a property of the saddle).** Stretch the saddle profile by a factor $\lambda$. The exchange integral is unchanged, while the anisotropy and Zeeman integrals are multiplied by $\lambda^2$. Stationarity at $\lambda=1$ makes the last two cancel, and the barrier equals the exchange energy alone. In the thin-wall limit exchange is half the wall energy, which is again $\pi R_ct\sigma=E_b$.

## The omitted dipolar energy

A perpendicular film carries charges of opposite sign on its two faces. For in-plane wave vector $k$, a sheet interacts with another at distance $z$ through $e^{-kz}/(2k)$. Let $f=\cos\theta-1$ be the change in $m_z$, with Fourier transform $f_k$. The two faces give
$$\frac{\mu_0M^2}{2}\int\frac{d^2k}{(2\pi)^2}|f_k|^2\frac{1-e^{-kt}}{k}.$$
The local part, already in $K$, follows by replacing the last fraction with its small-$k$ limit $t$. With $g=(1-e^{-kt})/(kt)$, subtraction leaves
$$E_{\rm surf}=-\frac{\mu_0M^2t}{2}\int\frac{d^2k}{(2\pi)^2}|f_k|^2(1-g).$$
It is negative because $g<1$ for $k>0$. The uniform background lies at $k=0$, where $1-g=0$, and adds no cross term.

The in-plane magnetization of the wall produces volume charges. Averaging their interaction over the thickness uses
$$\int_0^t\!\!\int_0^t\frac{e^{-k|z-z'|}}{2k}\,dz\,dz'=\frac{t(1-g)}{k^2}.$$
For constant azimuth the charge amplitude is $Mk\cos\varphi\,|q_k|$, where $q=\sin\theta$ and $\varphi$ is the angle between the wave vector and the in-plane magnetization. The average of $\cos^2\varphi$ is one half, so
$$E_{\rm vol}=\frac{\mu_0M^2t}{4}\int\frac{d^2k}{(2\pi)^2}|q_k|^2(1-g).$$
Surface charges are odd about the mid-plane and volume charges even, so they do not interact. Since the saddle is stationary, the first-order change of the barrier is $E_{\rm surf}+E_{\rm vol}$ evaluated on the unperturbed profile.

**Remark (low field is not enough).** For a sharp disc $|f_k|=4\pi RJ_1(kR)/k$, where $J_1$ is the Bessel function. When $kt\ll1$, $1-g\approx kt/2$ and $E_{\rm surf}\approx-2\pi\mu_0M^2t^2R^2\int J_1^2(kR)\,dk$. Between $k\sim1/R$ and the wall cut-off $k\sim1/\Delta$, the mean of $J_1^2$ is about $1/(\pi kR)$. To leading logarithm, with $R=R_c$,
$$\frac{E_{\rm surf}}{E_b}\approx-\frac{2\mu_0M^2t}{\pi\sigma}\ln\frac1h .$$
The finite-wall correction disappears as $h\to0$, but this one grows slowly. The theorem also needs $\mu_0M^2t\ln(1/h)\ll\sigma$.

## Worked example

Take the round model values $t=0.50$ nm, $M=1000$ kA/m, $A=10$ pJ/m, $K=300$ kJ/m³ and $B=120$ mT. Then
$$\sigma=4\sqrt{(10^{-11})(3\times10^5)}\ \mathrm{J/m^2}=6.93\ \mathrm{mJ/m^2},$$
$$R_c=\frac{6.93\times10^{-3}}{2(10^6)(0.120)}\ \mathrm m=28.9\ \mathrm{nm},$$
$$E_b=\frac{\pi(6.93\times10^{-3})^2(0.50\times10^{-9})}{2(10^6)(0.120)}\ \mathrm J=0.314\ \mathrm{aJ}=1.96\ \mathrm{eV}.$$
The wall costs 3.92 eV and the field returns 1.96 eV. With $B_K=600$ mT, $h=0.20$ and $\Delta=5.8$ nm, so the critical radius is five times $\Delta$. An ellipse of axis ratio 2 has a barrier of 2.33 eV, and an edge half-disc 0.98 eV.

The finite wall lowers the barrier by 3.4%, to 1.89 eV. Surface charges contribute $-0.236$ eV and volume charges $+0.037$ eV, leaving 1.69 eV, which is 13.6% below the theorem's value. The dipolar energy is thus the larger of the two corrections here. Its second-order effect, including any rearrangement of the azimuth, is not calculated.

## Retention

For thermal activation at one site, take the Arrhenius law $\tau=\tau_0e^{E_b/k_BT}$ with a rough attempt time $\tau_0=1$ ns. The material parameters are held fixed as $T$ changes. At 300 K the interior barrier is $75.85\,k_BT$ and
$$\log_{10}(\tau/\mathrm s)=-9+\frac{75.85}{\ln10}=23.9 .$$
With both corrections the exponent is 65.55 and the logarithm 19.5. A change of 13.6% in energy has removed more than four decades of time. Such times show that interior reversal at one site is negligible at 300 K in this model; their digits have no further meaning.

The edge is different. Its uncorrected barrier gives $\log_{10}(\tau/\mathrm s)=7.5$ at 300 K, about a year, and 4.8 at 358 K, less than a day. Several sites shorten the wait further. One square micrometre holds about 382 areas of size $\pi R_c^2$; if each counts as an independent interior site, the interior time falls by that factor, or 2.6 decades.

A temperature scale for quantum effects is $T_q=\hbar\gamma B_K/(2\pi k_B)$, where $\gamma$ is the electron gyromagnetic ratio and $\gamma B_K$ is the precession frequency in the anisotropy field. This gives about 0.13 K, far below either temperature. It is not a tunnelling rate. Without the non-local dipolar energy the model conserves the total spin along $z$, so tunnelling out of the unreversed state would need terms that are left out here.

The parameters are round model values, and none is meant as a measured value for a particular sample. The model film is uniform, whereas a real film can contain defects that change $\sigma$. At fixed $M$, $B$ and $t$, a 5% loss of $\sigma$ lowers $E_b$ to 1.77 eV. Now take a circular defect region in which $\sigma$ is halved because $A$ is a quarter of its value outside. (If $K$ were reduced to a quarter instead, $h$ would be 0.8 there and the thin-wall formula would fail.) Inside the region the critical radius is halved and the barrier is a quarter, about 0.49 eV. This is the barrier for reversing the surrounding film only if the region is large enough. Once the wall has left the region, the energy is again that of the full $\sigma$, which can be written $E(R)=E_b[1-(R/R_c-1)^2]$ because $E_b=2\pi MBtR_c^2$. For concentric growth it stays at or below $E_b/4$ only if the region's radius is at least $(1+\sqrt3/2)R_c$, about 54 nm. For such growth, a region with a radius between $R_c$ and this value leaves a higher barrier at its rim, and one smaller than $R_c$ leaves the full $E_b$, which is reached outside it, at $R_c$. Off-centre growth can do better, because part of the wall can stay in the weak region while the droplet passes its critical size. If the region's radius $b$ is much smaller than $R_c$, a nearly straight wall through its middle saves about $(\sigma/2)(2b)t=\sigma bt$, a fraction $b/(\pi R_c)$ of $E_b$. Even a small defect of this kind therefore lowers the barrier. Cell size matters as well: the critical diameter is 57.7 nm, so a memory cell a few tens of nanometres across cannot hold this droplet. For such a cell, at this field, a calculation for the actual shape must replace the theorem. The wall-sweep value is only an upper bound on the barrier, so it cannot by itself assure retention. The values used here are collected in the numerical output.

## Computed results

```
Film thickness: 0.50 nm
Magnetization: 1000 kA/m
Exchange stiffness: 10.0 pJ/m
Effective anisotropy: 300 kJ/m3
Opposing field mu0 H: 120 mT
Anisotropy field B_K: 600 mT
Reduced field h: 0.200 (dimensionless)
Wall width parameter: 5.774 nm
Wall energy, formula: 6.928 mJ/m2
Wall energy, relaxed chain: 6.927 mJ/m2
Critical radius: 28.87 nm
Critical diameter: 57.74 nm
Wall cost at critical radius: 3.922 eV
Zeeman gain at critical radius: 1.961 eV
Barrier, formula: 1.961 eV
Barrier, formula: 0.3142 aJ
Barrier, polygon maximum: 1.961 eV
Droplet energy at 0.5 R_c: 1.471 eV
Droplet energy at 1.5 R_c: 1.471 eV
Droplet energy at 2.0 R_c: 0.000 eV
Barrier / kBT at 300 K: 75.85 (dimensionless)
Barrier / kBT at 358 K: 63.56 (dimensionless)
Edge barrier: 0.980 eV
Ellipse barrier, axis ratio 2: 2.331 eV
Saddle/sharp barrier at h=0.20: 0.965720; series 0.967101 (dimensionless)
Saddle/sharp barrier at h=0.10: 0.991701; series 0.991775 (dimensionless)
Saddle/sharp barrier at h=0.05: 0.997939; series 0.997944 (dimensionless)
Saddle barrier, finite wall: 1.894 eV
Finite-wall shift: -3.43 %
Surface-charge shift: -0.236 eV
Volume-charge shift: 0.037 eV
Barrier with both corrections: 1.695 eV
Total shift from formula: -13.58 %
Corrected barrier / kBT at 300 K: 65.55 (dimensionless)
Barrier with sigma lower by 5%: 1.770 eV
Attempt time, rough input: 1.0 ns
log10(time/s), formula, 300 K: 23.94 (dimensionless)
log10(time/s), formula, 358 K: 18.60 (dimensionless)
log10(time/s), corrected, 300 K: 19.47 (dimensionless)
log10(time/s), edge, 300 K: 7.47 (dimensionless)
log10(time/s), edge, 358 K: 4.80 (dimensionless)
Droplet-sized sites in 1 um2: 382 (count)
Tunnelling temperature scale: 0.128 K
```
